\section*{Conical intersections and the electronic sign in the quadratic E-e problem}

\section*{The model}

A defect with a threefold axis and mirror planes through it can have an orbitally degenerate pair of electronic states, an E doublet. A pair of distortions $(x,y)$ of the same symmetry, an e mode, splits it. Let $x,y$ be mass-weighted coordinates, with
\[
z=x+iy=\rho e^{i\phi},\qquad \bar z=x-iy .
\]
The two electronic states are taken as real functions $|a\rangle,|b\rangle$ and spin-orbit coupling is left out until part (g). The electronic Hamiltonian at fixed nuclei is then a real symmetric $2\times2$ matrix,
\begin{equation}
H(z)=\tfrac12K\rho^2\,\mathbb 1+\operatorname{Re}w(z)\,\sigma_z+\operatorname{Im}w(z)\,\sigma_x ,
\label{H}
\end{equation}
where $K>0$ is the force constant and the complex function $w$ holds the vibronic coupling. The nuclear kinetic energy enters only in part (h).

A threefold rotation of the distortion multiplies $z$ by $\varepsilon=e^{2\pi i/3}$. The sign of $|b\rangle$ is chosen so that the same rotation acts on the column of electronic amplitudes as the rotation matrix $R(-2\pi/3)$. The mirror sends $y\to-y$ and $|b\rangle\to-|b\rangle$.

\section*{(a) Which couplings does symmetry allow?}

\emph{Find the general form of $w$ up to second order in the distortion.}

\textbf{Solution.} Symmetry requires $H(\varepsilon z)=R\,H(z)\,R^{T}$ with $R=R(-2\pi/3)$. Conjugation by $R(\beta)$ turns the pair of coefficients of $(\sigma_z,\sigma_x)$ through $2\beta$, so here $w$ is multiplied by $e^{-4\pi i/3}=\varepsilon$:
\[
w(\varepsilon z)=\varepsilon\,w(z).
\]
A monomial $z^m\bar z^n$ acquires the factor $\varepsilon^{m-n}$ and is allowed if $m-n$ equals 1 plus a multiple of 3. At first order this admits $z$ and excludes $\bar z$. At second order $z^2$, $z\bar z$ and $\bar z^2$ have $m-n=2,0,-2$, and only $\bar z^2$ qualifies. The mirror reverses the sign of $\sigma_x$, so $w(\bar z)=\overline{w(z)}$ and the coefficients are real:
\begin{equation}
w=Fz+G\bar z^2 .
\label{w}
\end{equation}
In components, $\operatorname{Re}w=Fx+G(x^2-y^2)$ and $\operatorname{Im}w=Fy-2Gxy$.

We may take $F>0$, because an electronic rotation by $\pi/2$ replaces $w$ by $-w$. We may also take $G>0$: since $-w(-z)=Fz-G\bar z^2$, a negative $G$ gives the same picture turned by $\pi$ in the distortion plane. Finally $G<K/2$ is assumed; part (e) shows that the lower sheet is then bounded from below.

\section*{(b) Where do the two sheets meet?}

\emph{Find every degeneracy of $H(z)$ and its energy.}

\textbf{Solution.} The matrix $\operatorname{Re}w\,\sigma_z+\operatorname{Im}w\,\sigma_x$ has eigenvalues $\pm|w|$, so
\[
E_\pm=\tfrac12K\rho^2\pm|w|,
\]
and the sheets meet where $w=0$. Taking out a factor $\rho e^{i\phi}$,
\begin{equation}
w=\rho e^{i\phi}\left(F+G\rho e^{-3i\phi}\right),
\label{factor}
\end{equation}
\begin{align*}
|w|^2&=\rho^2\left(F^2+G^2\rho^2+2FG\rho\cos3\phi\right)\\
&=\rho^2\left[(F-G\rho)^2+2FG\rho(1+\cos3\phi)\right].
\end{align*}
Neither term in the square bracket can be negative. Hence $w$ vanishes at $\rho=0$, or where both terms vanish:
\begin{equation}
\rho=\rho_c=\frac FG,\qquad \cos3\phi=-1,\qquad \phi=\frac{\pi}{3},\ \pi,\ \frac{5\pi}{3}.
\label{points}
\end{equation}
There are four degeneracies: the central one, required by symmetry, and three more at the corners of an equilateral triangle. At those corners the linear and quadratic couplings cancel. Their energy above the central point is
\begin{equation}
E_c=\tfrac12K\rho_c^2=\frac{KF^2}{2G^2}.
\label{Ec}
\end{equation}
As $G\to0$ they recede to infinity, and the linear model with its single intersection is recovered.

\section*{(c) What does each intersection look like?}

\emph{Expand $w$ about each point. Find the slopes of the cone and the number of turns made by $w$ on a small anticlockwise circle.}

\textbf{Solution.} Near the origin $w\approx Fz$. The cone is circular, and $w$ turns once anticlockwise: the index is $+1$.

Near an outer point $z_c=\rho_ce^{i\phi_c}$ put $z=z_c+e^{i\phi_c}(r+it)$, where $r$ is a radial and $t$ a tangential displacement. To first order
\begin{align*}
w&\approx Fe^{i\phi_c}(r+it)+2G\bar z_c\,e^{-i\phi_c}(r-it)\\
&=Fe^{i\phi_c}\left[(r+it)+2e^{-3i\phi_c}(r-it)\right],
\end{align*}
because $G\rho_c=F$. With $e^{-3i\phi_c}=-1$,
\begin{equation}
w\approx Fe^{i\phi_c}\left(-r+3it\right).
\label{local}
\end{equation}
The splitting grows linearly in every direction, so these are conical intersections. The slope of $|w|$ is $F$ radially and $3F$ tangentially. The map $(r,t)\to(-r,3t)$ has determinant $-3$ and reverses orientation, so $w$ turns once clockwise: each outer point has index $-1$.

The elastic energy tilts these cones. Along the radius $E_\pm-E_c\approx (KF/G)\,r\pm F|r|$, and since $K/G>2$ both sheets rise outward. An outer intersection is therefore not a minimum of the upper sheet.

\section*{(d) Does the electronic state change sign?}

\emph{Follow the real lower state continuously round a closed loop that avoids the degeneracies. What happens when the loop encloses all four?}

\textbf{Solution.} Write $w=|w|e^{i\theta}$. The normalized lower state is
\begin{equation}
v(\theta)=\begin{pmatrix}-\sin(\theta/2)\\ \cos(\theta/2)\end{pmatrix}.
\label{v}
\end{equation}
Indeed, the first row of $\cos\theta\,\sigma_z+\sin\theta\,\sigma_x$ acting on $v$ gives $-\cos\theta\sin\frac\theta2+\sin\theta\cos\frac\theta2=\sin\frac\theta2$, and the second gives $-\sin\theta\sin\frac\theta2-\cos\theta\cos\frac\theta2=-\cos\frac\theta2$. Both are $-1$ times the entries of $v$. Since $v\cdot dv/d\theta=0$, this choice also satisfies parallel transport.

If $\theta$ changes by $2\pi N$ round the loop, the half-angle changes by $\pi N$ and
\begin{equation}
v\to(-1)^Nv .
\label{sign}
\end{equation}
For a simple anticlockwise loop, $N$ is the sum of the enclosed indices. The reason is that $\theta$ varies smoothly in the region between the loop and small circles drawn round the enclosed zeros, so the total turning on the loop equals the sum of the turnings on the circles. For all four points
\begin{equation}
N=1-1-1-1=-2,\qquad v\to+v .
\label{four}
\end{equation}
There is no sign change.

A large circle gives the same result without the indices. For $\rho>\rho_c$ write
\[
w=G\bar z^2\left(1+\frac{Fz}{G\bar z^2}\right),\qquad
\left|\frac{Fz}{G\bar z^2}\right|=\frac{\rho_c}{\rho}<1 .
\]
The bracket keeps a positive real part and cannot wind round zero, so $w$ winds like $\bar z^2$, that is, $-2$ times. For $\rho<\rho_c$ the linear term dominates in the same way, and $N=+1$ with a sign change.

A loop round the origin and $n$ outer points has $N=1-n$. The sign changes for $n=0$ and $n=2$, and is kept for $n=1$ and $n=3$. The last two cases differ in what the state does on the way. With $n=1$ the net rotation of $v$ is zero. With $n=3$ the vector $v$ makes one complete turn in the electronic plane and comes back to itself.

\section*{(e) Which loop does the low-energy motion follow?}

\emph{Find the minima and saddles of the lower sheet. Decide which intersections are enclosed by a loop through them, and what energy is needed to enclose all four.}

\textbf{Solution.} At fixed $\rho$, $E_-$ is lowest where $|w|$ is largest, at $\cos3\phi=1$. There
\[
E_-=\tfrac12(K-2G)\rho^2-F\rho ,
\]
which is bounded from below for $G<K/2$. Setting the derivative to zero gives three minima, with depth $E_{\rm JT}$ below the central point:
\begin{equation}
\rho_0=\frac{F}{K-2G},\qquad E_{\rm JT}=\frac{F^2}{2(K-2G)} .
\label{min}
\end{equation}
On the rays $\cos3\phi=-1$ with $\rho<\rho_c$, $|w|=F\rho-G\rho^2$ and
\[
E_-=\tfrac12(K+2G)\rho^2-F\rho .
\]
This is stationary at $\rho_s=F/(K+2G)$, with energy $-F^2/[2(K+2G)]$. The point is a minimum along the radius and a maximum along the angle, hence a saddle. The barrier between neighbouring minima is
\begin{equation}
\delta=\frac{F^2}{2}\left(\frac1{K-2G}-\frac1{K+2G}\right)
=\frac{2GF^2}{K^2-4G^2}=\frac{4G}{K+2G}\,E_{\rm JT}.
\label{barrier}
\end{equation}

Since $K+2G>G$, we have $\rho_s<\rho_c$. Take a loop that meets each ray from the origin once and passes through the three minima and three saddles. It crosses the rays of the outer intersections inside them, so it encloses the origin alone and the state changes sign. This holds even for $G>K/3$, when the minima lie at a larger radius than the outer intersections: the loop bends inward between the minima.

A loop enclosing all four must cross the ray $\phi=\pi$ beyond $\rho_c$. There $|w|=G\rho^2-F\rho$ and
\[
E_-=\left(\tfrac12K-G\right)\rho^2+F\rho ,
\]
which increases with $\rho$ and equals $E_c$ at $\rho_c$. Every such loop therefore climbs above $E_c$. This is a statement about paths on the lower sheet. It does not fix the quantum ground level for every $G$: as $G$ approaches $K/2$ the lowest vibronic singlet and doublet become almost degenerate, and their order can reverse.

\section*{(f) How far away are the outer points in a real defect?}

\emph{Take $E_{\rm JT}=60$ meV, $\delta=15$ meV and a mode quantum $\hbar\omega=50$ meV. These are rough values in the regime of the orbital-doublet excited state of an axial divacancy in 4H-SiC. Locate the outer intersections and judge whether the model can be trusted there.}

\textbf{Solution.} Let $g=G/K$ and $q=\delta/E_{\rm JT}=0.25$. Equation (\ref{barrier}) reads $q(1+2g)=4g$, so
\[
g=\frac{q}{4-2q}=\frac{0.25}{3.5}=0.0714 .
\]
In mass-weighted coordinates $K=\omega^2=59.8$ eV/(nm$^2$\,u), where u is the atomic mass unit. Then $G=gK=4.27$ eV/(nm$^2$\,u), and from (\ref{min})
\[
F=\sqrt{2(K-2G)E_{\rm JT}}=\sqrt{2(51.3)(0.060)}=2.48\ \text{eV/(nm}\sqrt{\text u}).
\]
The radii are $\rho_0=0.048$, $\rho_s=0.036$ and $\rho_c=2.48/4.27=0.58$ nm$\sqrt{\text u}$. The outer points lie at $(x,y)=(-0.58,0)$ and $(0.29,\pm0.50)$ nm$\sqrt{\text u}$, twelve times as far out as the minima. Their energy is
\[
E_c=\frac{59.8\,(2.48)^2}{2(4.27)^2}\approx10\ \text{eV}.
\]

This is about three times the band gap of 4H-SiC, roughly 3.2 eV. Suppose the distortion is shared equally by the three carbon atoms next to the vacant silicon site, each of mass 12 u. Each then moves by $\rho/\sqrt{36\,\text u}$: 0.008 nm at a minimum, but 0.097 nm at an outer intersection, about half of a bond length of 0.19 nm. Neither a harmonic lattice nor a description by two electronic states can be trusted there. For this defect the outer intersections are features of the extrapolated model, while the central one and its sign change lie within its range. A crystal also has many e modes, which are replaced here by one effective mode.

Within this model the barrier controls the distance. From (\ref{Ec}) and (\ref{min}),
\[
\frac{E_c}{E_{\rm JT}}=\frac{1-2g}{g^2}=\frac{8(1-q)(2-q)}{q^2}.
\]
With $E_{\rm JT}$ held at 60 meV, $E_c$ falls to 3.2 eV when $q=0.39$. In the model, a higher barrier relative to $E_{\rm JT}$ brings the outer points closer.

This reading assigns the whole barrier to $G$. Symmetry also allows an elastic term $A\operatorname{Re}z^3$, the same for both electronic states, which contributes to the barrier but does not move the zeros of $w$. With $G=0$ and a suitable $A<0$, the same $E_{\rm JT}$ and $\delta$ are obtained with no outer points at all. (That sheet is unbounded from below: the wells are held only by an outer saddle about 46 meV above the minima, so higher elastic terms are needed to make the example stable.) In a real defect these two energies therefore do not fix $\rho_c$; the splitting between the two sheets away from the centre is needed as well.

\section*{(g) What do the neglected couplings change?}

\emph{Add the cubic coupling $C|z|^2z$ to $w$ and find when the outer points survive. Then estimate the effect of a spin-orbit splitting of 0.10 meV, a rough value.}

\textbf{Solution.} The cubic term obeys the rule of part (a), since $m-n=1$. Equation (\ref{factor}) becomes
\[
w=\rho e^{i\phi}\left(F+C\rho^2+G\rho e^{-3i\phi}\right).
\]
For $C>0$ an outer zero needs $e^{-3i\phi}=-1$ and
\[
C\rho^2-G\rho+F=0,\qquad \rho=\frac{G\pm\sqrt{G^2-4FC}}{2C}.
\]
If $C>G^2/(4F)$ there is no real root. The outer points are gone, and every simple loop round the origin gives a sign change. If $0<C<G^2/(4F)$ there are two triples. Between them $G\rho>F+C\rho^2$, so $w$ winds $-2$ times as before. Beyond both, $F+C\rho^2$ dominates and $N=+1$, so the sign change returns. The result (\ref{four}) thus belongs to loops that enclose the origin and the inner triple but not the outer one. For $C<0$ the product of the two roots, $F/C$, is negative, so exactly one root is positive and three intersections remain on these rays whatever the size of $C$. Three more then appear farther out, on the rays $\cos3\phi=1$, where $F+G\rho+C\rho^2=0$. Between the two triples $N=-2$; beyond both, $N=+1$ and the sign change returns. With a cubic term of either sign the lower sheet is unbounded from below at large $\rho$ unless higher elastic terms are added, so the model should not be used far out.

At the threshold the cubic coupling, relative to the linear one at the minimum, is
\[
\frac{C\rho_0^2}{F}=\frac{G^2\rho_0^2}{4F^2}=\frac14\left(\frac{\rho_0}{\rho_c}\right)^2=\frac{1}{4\cdot12^2}=0.17\,\% .
\]
In the example a positive cubic coupling just above this size, hardly visible near the minima, removes all three outer intersections.

The divacancy state is a spin triplet, and the axial spin-orbit coupling adds $m_sh\sigma_y$, where $m_s$ is the spin projection on the axis. For $m_s=0$ nothing changes and the sign rule stays exact. Take $m_s=+1$ (for $m_s=-1$ replace $h$ by $-h$), with $2h=0.10$ meV the splitting opened at each intersection. This is a splitting at fixed nuclei; the vibronic motion makes the splitting of the ground doublet, which is what a spectrum shows, considerably smaller, about 0.012 meV in the example. Let $\cos\Theta=h/\sqrt{|w|^2+h^2}$. In a basis where $\sigma_y$ is diagonal the lower state is $u=(-\sin\frac\Theta2\,e^{-i\theta},\ \cos\frac\Theta2)$, and its geometric phase is
\[
\gamma=\oint i\langle u|du\rangle=\oint\sin^2\tfrac\Theta2\,d\theta
=\pi N-\tfrac12\oint\cos\Theta\,d\theta .
\]
The last term spoils the strict sign rule. Evaluated numerically, its size is $1.3\times10^{-3}$ rad on the circle $\rho=\rho_0$ and $1.7\times10^{-4}$ rad on the circle $\rho=1.5\rho_c$, which encloses all four points. Both are small because $|w|\gg h$ on these loops.

\section*{(h) What does the sign do to the vibronic levels?}

\emph{Treat the three minima as wells joined by tunnelling. Compare the level order with and without the sign change, and then with the levels of the example.}

\textbf{Solution.} The total wavefunction is single-valued. If the electronic factor changes sign round the loop, the nuclear factor must do so too. Let neighbouring wells be joined by a matrix element $-t$ with $t>0$, as for nodeless packets, and let the closing link carry the factor $s=\pm1$. Amplitudes $e^{ikj}$ in wells $j=1,2,3$ give
\[
E=-2t\cos k,\qquad e^{3ik}=s .
\]
Without a sign change, $s=1$ and $k=0,\pm2\pi/3$: a singlet at $-2t$ lies below a doublet at $+t$. With it, $s=-1$ and $k=\pm\pi/3,\pi$: a doublet at $-t$ lies below a singlet at $+2t$.

For the example, the nuclear kinetic energy was added to (\ref{H}) and the full Hamiltonian diagonalized in two-dimensional oscillator states with up to 27 quanta. The ground level is a doublet. A singlet follows about 15 meV above it, and the next level is at about 31 meV. This agrees with the order found above for $s=-1$, but it is not by itself evidence for the sign change: with $F=0$ and the same $G$, where every loop round the origin has $N=-2$, the ground level is also a doublet, followed by a singlet about $0.86\,\hbar\omega$ higher. The root-mean-square radius of the ground doublet is 0.053 nm$\sqrt{\text u}$, a small fraction of $\rho_c=0.58$ nm$\sqrt{\text u}$.

The three-well picture gives the order of these levels but should not be used for their spacing. It assumes that the lowest three levels lie close together compared with their distance from the next one. Here the singlet already lies about halfway between the ground doublet and the next level, so these three levels do not form a separate group. The ground level, which includes the zero-point energy, lies 22 meV below the central point, while the saddles lie 45 meV below it. The three wells therefore do not hold well-separated packets. At 300 K the thermal energy of 26 meV exceeds both the barrier and the first excitation; seeing the ground doublet by itself requires $k_{\rm B}T$ well below 15 meV.

Numbers in the example were calculated in double precision.
